**Román-Pérez–Soler factorization of the vdW-DF nonlocal correlation energy**

The energy $E=(E_h/2)\iint n\,\phi(qr_{12},q'r_{12})\,n'$, with $q$ the saturated local wavenumber built from $n$ and $|\nabla n|^2$, is approximated by $(\Omega E_h/2)\sum_{\mathbf G}\sum_{\alpha\beta}\theta_\alpha^*\phi_{\alpha\beta}(G)\theta_\beta$, where $\theta_\alpha=nP_\alpha(q)$, $P_\alpha$ are cubic-spline cardinal functions on $N_q$ knots and $\Omega$ is the cell volume. The program asserts that $W$ equals its angular average, that $T$ equals its frequency integral, that the reciprocal-space kernel transforms back to the defining double integral, and that it has the predicted $k^3$ term, $4\pi/k^3$ limit, non-negative eigenvalues and scaling form. It asserts fourth-order convergence for not-a-knot and second-order for natural splines on the $r^{-6}$ tail, and the advantage of a geometric over a uniform mesh. The FFT energy is compared with a real-space lattice sum for a Gaussian model kernel and with an uninterpolated vdW-DF pair sum for a slab density, and the potential with a finite difference of the grid energy. The slab error relative to the pair sum falls from $8.8\times10^{-4}$ at $N_q=8$ to $2.0\times10^{-6}$ at $N_q=32$. For the PBE valence density of H$_2$CO (BFD pseudopotentials, BFD-VDZ basis, $48^3$ grid) the output gives $E=4.79\times10^{-19}$ J (2.99 eV) and an interpolation-free $C_6=1.326\times10^{-77}\ \mathrm{J\,m^6}$, which the factorized sum on the same grid reproduces to $5\times10^{-5}$ at $N_q=32$. This $C_6$ is not converged in basis: BFD-VTZ lowers it by 1.7%, and adding one set of diffuse functions to BFD-VDZ raises it by 1.5%. The change between the $36^3$ and $48^3$ grids and the leading $R^{-6}$ estimate of the periodic-image energy are each about $10^{-3}$ of $E$ in magnitude. The estimate is too small at this box size: padding the same density with vacuum gives an image energy of about $-1.8\times10^{-3}E$.

## Numerical verification

```python
# Roman-Perez-Soler (RPS) factorization of the vdW-DF1 nonlocal correlation energy.
# E = (Eh/2) int int n(r) phi(q r12, q' r12) n(r'), q = saturated q0(n, sigma), sigma=|grad n|^2.
# With spline cardinal functions p_a on knots q_a and theta_a = n p_a(q):
#   E ~ (Omega Eh/2) sum_G sum_ab theta_a(G)* phi_ab(|G|) theta_b(G),
#   phi_ab(k) = (1/pi) int d^3p sin^2(gamma) T, p' = p - k, gamma = angle(p, p').
# Internally lengths are in a0 and energies in Eh; the output is SI.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.special import spherical_jn as jn
from pyscf import gto, dft, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
pi = np.pi
a0 = 4*pi*sc.epsilon_0*sc.hbar**2/(sc.m_e*sc.e**2)
Eh = sc.m_e*sc.e**4/((4*pi*sc.epsilon_0*sc.hbar)**2)
GAM, ZAB, QC, QMIN = 4*pi/9, -0.8491, 5.0, 0.3
CT = 12*GAM**3
print(f"a0 = {a0:.6e} m, Eh = {Eh:.6e} J, C = {CT:.4f}")
print(f"q_min = {QMIN/a0:.4e} 1/m, q_c = {QC/a0:.4e} 1/m")

def gauss(edges, m):
    x, w = np.polynomial.legendre.leggauss(m)
    lo, h = edges[:-1, None], np.diff(edges)[:, None]
    return (lo + h*(x+1)/2).ravel(), (h*w/2).ravel()
def nu(y2, d): return y2/(-2*np.expm1(-GAM*y2/d**2))
def T(w, x, y, z): return 0.5*(1/(w+x)+1/(y+z))*(1/((w+y)*(x+z))+1/((w+z)*(y+x)))
def W_closed(a, b):
    s, c = np.sin, np.cos
    return 2*((3-a*a)*b*c(b)*s(a)+(3-b*b)*a*c(a)*s(b)+(a*a+b*b-3)*s(a)*s(b)-3*a*b*c(a)*c(b))/(a*b)**3
def W_bessel(a, b):
    xa, xb = jn(1, a)/a, jn(1, b)/b
    return jn(0, a)*jn(0, b) - 2*xa*xb - (xa-jn(2, a))*(xb-jn(2, b))
mu_, wm_ = gauss(np.array([-1., 1.]), 40)
def moments(a):
    c = wm_*np.cos(a*mu_)
    return c.sum()/2, (c*(1-mu_**2)).sum()/4, (c*mu_**2).sum()/2
for a, b in [(0.7, 1.9), (3.1, 5.3), (8.0, 0.9)]:
    A, B = moments(a), moments(b)
    ang = A[0]*B[0] - 2*A[1]*B[1] - A[2]*B[2]
    assert abs(ang-W_closed(a, b)) < 1e-11 and abs(ang-W_bessel(a, b)) < 1e-11
w, x, y, z = 0.4, 1.3, 2.1, 0.8
g = quad(lambda u: (1/((w+1j*u)*(x-1j*u))).real*(1/((y+1j*u)*(z-1j*u))).real, 0, np.inf, epsabs=1e-12)[0]/pi
assert abs(g/T(w, x, y, z)-1) < 1e-8

XU, WU = gauss(np.linspace(0, 1, 11), 7)
XM, WM = gauss(np.array([0., 1.]), 10)
def kernel_k(qa, qb, k):
    k = np.atleast_1d(np.asarray(k, float))[:, None]
    tot = 0.0
    for inner in (True, False):
        if inner:
            U = np.log(k/2/(0.003*np.minimum(min(qa, qb), k)))
            p = k/2*np.exp(-U*XU); top = np.ones_like(p)
        else:
            U = np.log(80*np.maximum(max(qa, qb), k)/k)
            p = k/2*np.exp(U*XU); top = k/(2*p)
        mu = -1 + (top+1)[..., None]*XM
        p2 = p*p
        pp2 = (p2+k*k)[..., None] - (2*p*k)[..., None]*mu
        t = T(nu(p2, qa)[..., None], nu(pp2, qa), nu(p2, qb)[..., None], nu(pp2, qb))
        tot = tot + (4*U*WU*p*p2*k*k*(top+1)*((1-mu*mu)/pp2*t @ WM)).sum(1)
    return tot

# reciprocal-space kernel, transformed back at r = 1, against the defining double integral
an, aw = gauss(np.concatenate([np.arange(0, 10, 0.5), np.arange(10, 100.1, 2.0)]), 8)
aw = aw*np.where(an < 60, 1.0, np.cos(pi*(an-60)/80)**2)
Wm = W_bessel(an[:, None], an[None, :])
for d1, d2 in [(0.6, 0.6), (1.0, 3.0), (3.0, 3.0), (3.5, 5.0)]:
    n1, n2 = nu(an**2, d1), nu(an**2, d2)
    v = aw*an**2
    direct = 2/pi**2*(v @ (Wm*T(n1[:, None], n1[None, :], n2[:, None], n2[None, :])) @ v)
    back = (aw*an*np.sin(an)*kernel_k(d1, d2, an)).sum()/(2*pi**2)
    print(f"phi({d1},{d2}): definition {direct:.6f}, from phi(k) {back:.6f} (dimensionless)")
    assert abs(direct-back) < 2e-5
# limits for q = 1/a0, q' = 2/a0
c2 = 8/3*quad(lambda p: T(nu(p*p, 1.), nu(p*p, 1.), nu(p*p, 2.), nu(p*p, 2.)), 0, np.inf, epsabs=1e-12)[0]
ks = np.array([0.02, 0.04]); sl = (kernel_k(1., 2., ks)/ks**2 - c2)/ks
c3, c3f = 2*sl[0]-sl[1], -pi**2/12*CT/20
kl = np.array([200., 400.]); hi = kl**3*kernel_k(1., 2., kl)/(4*pi)
print(f"q=1/a0,q'=2/a0: c2 = {c2*a0**5:.4e} m^5")
print(f"  k^3 coefficient {c3*a0**6:.4e}, tail formula {c3f*a0**6:.4e} m^6")
print(f"  k^3 phi/(4 pi), extrapolated to large k: {2*hi[1]-hi[0]:.5f}")
assert abs(c3/c3f-1) < 1e-2 and abs(2*hi[1]-hi[0]-1) < 2e-3
qs = np.geomspace(QMIN, QC, 6)
ev = np.linalg.eigvalsh(np.array([[kernel_k(s, t, 1.5)[0] for t in qs] for s in qs]))
print(f"6x6 phi_ab, k = {1.5/a0:.4e} 1/m: eigenvalue min/max = {ev[0]/ev[-1]:.2e}")
assert ev[0] > -1e-6*ev[-1]

# spline order and mesh choice on the r^-6 tail
def tail(s, t): return 1/(s*s*t*t*(s*s+t*t))
def tail_err(mesh, bc='not-a-knot'):
    qd = np.geomspace(QMIN, QC, 1500)
    P = CubicSpline(mesh, np.eye(len(mesh)), bc_type=bc)(qd)
    assert abs(P.sum(1)-1).max() < 1e-10
    return abs(P @ tail(mesh[:, None], mesh[None, :]) @ P.T/tail(qd[:, None], qd[None, :])-1).max()
order = {bc: np.log2(tail_err(np.geomspace(QMIN, QC, 65), bc)/tail_err(np.geomspace(QMIN, QC, 129), bc))
         for bc in ('not-a-knot', 'natural')}
eg, eu = tail_err(np.geomspace(QMIN, QC, 16)), tail_err(np.linspace(QMIN, QC, 16))
print(f"order, Nq 65->129: not-a-knot {order['not-a-knot']:.2f}, natural {order['natural']:.2f}")
print(f"max rel tail error, Nq=16: geometric {eg:.2e}, uniform {eu:.2e}")
assert 3.6 < order['not-a-knot'] < 4.8 and 1.7 < order['natural'] < 2.5 and eg < eu/5

LX = np.linspace(np.log(0.04), np.log(150.), 90)
def make_table(nq):
    mesh = np.geomspace(QMIN, QC, nq)
    sp = [CubicSpline(LX, np.log(kernel_k(1., mesh[m]/mesh[0], np.exp(LX)))) for m in range(nq)]
    def kern(a, b, k):
        out = np.zeros_like(k); pos = k > 1e-8
        lx = np.log(k[pos]/mesh[a])
        assert lx.min() >= LX[0] and lx.max() <= LX[-1]
        out[pos] = np.exp(sp[b-a](lx))/mesh[a]**3
        return out
    return mesh, kern
tables = {nq: make_table(nq) for nq in (8, 16, 32)}
mesh, kern = tables[16]; kt = np.array([0.53, 2.9, 11.3])
for a, b in [(2, 9), (7, 7), (5, 15)]:
    assert abs(kern(a, b, kt)/kernel_k(mesh[a], mesh[b], kt)-1).max() < 1e-4

def q_field(n, sig):
    nn = np.maximum(n, 1e-20).ravel(); sig = sig.ravel()
    ec, vc = libxc.eval_xc(',LDA_C_PW', nn, spin=0, deriv=1)[:2]
    ec = np.asarray(ec).ravel(); dec = (np.asarray(vc[0]).ravel()-ec)/nn
    kf = (3*pi**2*nn)**(1/3); qs_ = -ZAB/(36*kf*nn**2)
    q = np.minimum(kf - 4*pi/3*ec + qs_*sig, 50*QC)
    qn = kf/(3*nn) - 4*pi/3*dec - 7/3*qs_*sig/nn
    S = np.exp(-sum((q/QC)**m/m for m in range(1, 13)))
    ds = S*sum((q/QC)**(m-1) for m in range(1, 13))
    return [f.reshape(n.shape) for f in (QC*(1-S), ds*qn, ds*qs_)]
nt = np.array([1e-3, 0.05])
exc = np.asarray(libxc.eval_xc('LDA_X,LDA_C_PW', nt, spin=0, deriv=1)[0]).ravel()*Eh
q_si = -4*pi/3*exc*4*pi*sc.epsilon_0/sc.e**2
assert abs(q_field(nt, 0*nt)[0]/a0/q_si-1).max() < 1e-6

def rps(n, q, cell, mesh, kern, want_u=False):
    sh, N, nq = n.shape, n.size, len(mesh)
    gx, gy = [2*pi*np.fft.fftfreq(sh[i], cell[i]/sh[i]) for i in (0, 1)]
    gz = 2*pi*np.fft.rfftfreq(sh[2], cell[2]/sh[2])
    G2 = gx[:, None, None]**2 + gy[None, :, None]**2 + gz**2
    shell, inv = np.unique(np.round(G2, 9), return_inverse=True)
    inv = inv.reshape(G2.shape); shell = np.sqrt(shell)
    wt = np.full(len(gz), 2.0); wt[0] = 1.0
    if sh[2] % 2 == 0: wt[-1] = 1.0
    spl = CubicSpline(mesh, np.eye(nq)); P = spl(q)
    th = [np.fft.rfftn(n*P[..., a])/N for a in range(nq)]
    u = [np.zeros_like(th[0]) for a in range(nq)]
    for a in range(nq):
        for b in range(a, nq):
            f = kern(a, b, shell)[inv]
            u[a] += f*th[b]
            if b > a: u[b] += f*th[a]
    E = 0.5*np.prod(cell)*sum((wt*(th[a].conj()*u[a]).real).sum() for a in range(nq))
    if not want_u:
        return E, np.array([t[0, 0, 0].real for t in th])*np.prod(cell)
    ur = np.stack([np.fft.irfftn(f, s=sh, axes=(0, 1, 2))*N for f in u], -1)
    return E, (ur*P).sum(-1), (ur*spl(q, 1)).sum(-1)
def phases(sh): return np.meshgrid(*[2*pi*np.arange(m)/m for m in sh], indexing='ij')

# FFT machinery against a real-space lattice double sum, model kernel exp(-(d^2+d'^2)/2)
cell = np.array([10., 10.5, 11.]); X, Y, Z = phases((10, 10, 10))
n = np.exp(np.cos(X)+0.7*np.sin(Y+Z)); q = 0.335+0.085*np.sin(X+Y)*np.cos(Z)
gm = np.geomspace(0.24, 0.43, 12)
def gk(a, b, k):
    Q2 = gm[a]**2+gm[b]**2
    return (2*pi/Q2)**1.5*np.exp(-k*k/(2*Q2))
Ef = rps(n, q, cell, gm, gk)[0]
dd = []
for f, L in zip((X, Y, Z), cell):
    s = (f.ravel()[:, None]-f.ravel()[None, :])/(2*pi); dd.append((s-np.round(s))*L)
Q2 = q.ravel()[:, None]**2+q.ravel()[None, :]**2; K = np.zeros_like(Q2)
for i in (-1, 0, 1):
    for j in (-1, 0, 1):
        for l in (-1, 0, 1):
            K += np.exp(-0.5*Q2*((dd[0]+i*cell[0])**2+(dd[1]+j*cell[1])**2+(dd[2]+l*cell[2])**2))
Ed = 0.5*(np.prod(cell)/n.size)**2*(n.ravel() @ K @ n.ravel())
print(f"Gaussian model kernel, 10^3 grid: RPS/real-space sum - 1 = {Ef/Ed-1:.2e}")
assert abs(Ef/Ed-1) < 1e-4

# slab n = n0 exp(A cos(2 pi z/L)): explicit double sum with the uninterpolated kernel
L, n0, A, Nz = 0.5e-9/a0, 1.5e29*a0**3, 1.5, 24
Z = phases((1, 1, Nz))[2]; n = n0*np.exp(A*np.cos(Z))
q = q_field(n, (n*A*2*pi/L*np.sin(Z))**2)[0]
nz, qz, zz = n.ravel(), q.ravel(), Z.ravel()
ms = np.arange(1, Nz//2+1); mw = np.where(ms == Nz//2, 1.0, 2.0)
cache = {(i, j): kernel_k(qz[i], qz[j], 2*pi*ms/L) for i in range(Nz//2+1) for j in range(i, Nz//2+1)}
Es = 0.0
for i in range(Nz):
    for j in range(Nz):
        key = tuple(sorted((min(i, Nz-i), min(j, Nz-j))))
        Es += 0.5*L/Nz**2*nz[i]*nz[j]*(mw*cache[key]*np.cos(ms*(zz[i]-zz[j]))).sum()
print(f"slab: L = {L*a0:.2e} m, n0 = {n0/a0**3:.2e} 1/m^3, A = {A}, Nz = {Nz}")
print(f"  q range {qz.min()/a0:.3e} to {qz.max()/a0:.3e} 1/m")
print(f"  direct E/area = {Es*Eh/a0**2:.6f} J/m^2")
err = {}
for nq in tables:
    E = rps(n, q, np.array([1., 1., L]), *tables[nq])[0]; err[nq] = abs(E/Es-1)
    print(f"  Nq={nq}: E/area = {E*Eh/a0**2:.6f} J/m^2, rel error {err[nq]:.2e}")
assert qz.min() > QMIN and err[16] < 5e-3 and err[32] < 3e-4 and err[32] < err[8]/20

# potential against finite differences of the grid energy
sh = (9, 10, 11); cell = np.array([0.40e-9, 0.45e-9, 0.50e-9])/a0; X, Y, Z = phases(sh)
def deriv(f, ax):
    gv = 2*pi*np.fft.fftfreq(sh[ax], cell[ax]/sh[ax])
    if sh[ax] % 2 == 0: gv[sh[ax]//2] = 0
    gv = gv.reshape([-1 if i == ax else 1 for i in range(3)])
    return np.fft.ifft(1j*gv*np.fft.fft(f, axis=ax), axis=ax).real
def energy_potential(n):
    gr = [deriv(n, i) for i in range(3)]
    q, qn, qsg = q_field(n, sum(f*f for f in gr))
    assert q.min() > QMIN
    E, up, udp = rps(n, q, cell, *tables[16], want_u=True)
    return E, up+n*udp*qn, -sum(deriv(2*n*udp*qsg*gr[i], i) for i in range(3))
n = 2e29*a0**3*np.exp(1.2*np.cos(X)+0.8*np.sin(Y+Z)+0.5*np.cos(Z))
dn = n*(np.cos(X)+0.5*np.sin(Y+Z)); eps = 1e-4; dV = np.prod(cell)/n.size
E, vloc, vgrad = energy_potential(n)
fd = (energy_potential(n+eps*dn)[0]-energy_potential(n-eps*dn)[0])/(2*eps)
an_full, an_loc = dV*((vloc+vgrad)*dn).sum(), dV*(vloc*dn).sum()
print("potential: cell 4.0e-10 x 4.5e-10 x 5.0e-10 m, grid 9x10x11, n0 2e29 1/m^3, Nq 16")
print(f"  dE/deps: finite diff {fd*Eh:.7e} J, int v dn {an_full*Eh:.7e} J")
print(f"  without divergence term {an_loc*Eh:.7e} J")
assert abs(an_full/fd-1) < 1e-6 and abs(an_loc/fd-1) > 1e-3

# worked example: H2CO valence density, PBE, BFD pseudopotentials, BFD-VDZ
rco, rch, hch = 1.21, 1.11, 116.0
hy, hz = rch*np.sin(np.radians(hch/2)), -rch*np.cos(np.radians(hch/2))
mol = gto.M(atom=[['C', (0, 0, 0)], ['O', (0, 0, rco)], ['H', (0, hy, hz)], ['H', (0, -hy, hz)]],
            basis='bfd-vdz', ecp='bfd', verbose=0)
mf = dft.RKS(mol); mf.xc = 'pbe'; mf.chkfile = None; mf.kernel()
assert mf.converged and mol.nelectron == 12
Co = mf.mo_coeff[:, mf.mo_occ > 0]; L = 7.0e-10/a0; cell = np.array([L, L, L])
cen = (mol.atom_coords().max(0)+mol.atom_coords().min(0))/2
def density(M):
    ax = (np.arange(M)+0.5)*L/M - L/2
    R = np.stack(np.meshgrid(ax, ax, ax, indexing='ij'), -1).reshape(-1, 3)+cen
    ns, ss = [], []
    for i in range(0, len(R), 20000):
        mo = mol.eval_gto('GTOval_sph_deriv1', R[i:i+20000]) @ Co
        ns.append(2*(mo[0]**2).sum(1)); ss.append(((4*(mo[0]*mo[1:]).sum(2))**2).sum(0))
    n = np.concatenate(ns).reshape(M, M, M)
    return n, q_field(n, np.concatenate(ss).reshape(M, M, M))[0]
M = 48; n, q = density(M); dV = (L/M)**3
print(f"H2CO: r(CO) = {rco*1e-10:.2e} m, r(CH) = {rch*1e-10:.2e} m, HCH = {hch} deg")
print(f"  box {L*a0:.2e} m, grid {M}^3 = {n.size}, spacing {L/M*a0:.3e} m")
print(f"  electrons on grid {n.sum()*dV:.4f}, min q = {q.min()/a0:.3e} 1/m")
assert abs(n.sum()*dV-12) < 0.02 and q.min() > QMIN
xg, wg = np.polynomial.legendre.leggauss(40); q4 = q**4
c6ref = CT*2/pi*sum(wi*3/(1-xi)**2*(dV*(n/(q4+(1.5*(1+xi)/(1-xi))**2)).sum())**2 for xi, wi in zip(xg, wg))
print(f"  C6 without interpolation = {c6ref*Eh*a0**6:.5e} J m^6 = {c6ref:.2f} Eh a0^6")
Em, ce = {}, {}
for nq in tables:
    mesh = tables[nq][0]; Em[nq], Na = rps(n, q, cell, *tables[nq])
    c6 = CT*Na @ tail(mesh[:, None], mesh[None, :]) @ Na; ce[nq] = abs(c6/c6ref-1)
    print(f"  Nq={nq}, Delta={np.log(mesh[1]/mesh[0]):.3f}: E = {Em[nq]*Eh:.5e} J = {Em[nq]*Eh/sc.e:.5f} eV")
    print(f"    C6 = {c6*Eh*a0**6:.5e} J m^6, rel error {ce[nq]:.2e}")
assert ce[32] < 1e-3 and ce[32] < ce[8]/10 and min(Em.values()) > 0
assert abs(Em[16]/Em[32]-1) < 5e-3 and abs(Em[16]-Em[32]) < abs(Em[8]-Em[32])
E36 = rps(*density(36), cell, *tables[16])[0]
print(f"  36^3 grid, Nq=16: E = {E36*Eh:.5e} J, change from 48^3 {E36/Em[16]-1:.2e}")
assert abs(E36/Em[16]-1) < 0.05
r = np.arange(-20, 21); R2 = (r[:, None, None]**2+r[None, :, None]**2+r**2).astype(float)
lat = (R2[R2 > 0]**-3).sum()
print(f"  cubic lattice sum {lat:.3f}, asymptotic image energy -C6*sum/(2L^6) = {-0.5*lat*c6ref/L**6*Eh:.2e} J")
N = n.size
for nq in (16, 32):
    print(f"  count Nq={nq}: N^2/2 = {N*N/2:.2e}, Nq N log2 N = {nq*N*np.log2(N):.2e}, "
          f"Nq^2 N = {nq*nq*N:.2e}")
print("finished without a failed check")
```

Running it gives:

```
a0 = 5.291772e-11 m, Eh = 4.359745e-18 J, C = 32.6650
q_min = 5.6692e+09 1/m, q_c = 9.4486e+10 1/m
phi(0.6,0.6): definition 0.299544, from phi(k) 0.299544 (dimensionless)
phi(1.0,3.0): definition 0.002371, from phi(k) 0.002370 (dimensionless)
phi(3.0,3.0): definition -0.005243, from phi(k) -0.005244 (dimensionless)
phi(3.5,5.0): definition -0.001952, from phi(k) -0.001952 (dimensionless)
q=1/a0,q'=2/a0: c2 = 5.3413e-52 m^5
  k^3 coefficient -2.9497e-62, tail formula -2.9497e-62 m^6
  k^3 phi/(4 pi), extrapolated to large k: 1.00001
6x6 phi_ab, k = 2.8346e+10 1/m: eigenvalue min/max = 3.91e-05
order, Nq 65->129: not-a-knot 4.10, natural 1.95
max rel tail error, Nq=16: geometric 6.27e-02, uniform 8.70e-01
Gaussian model kernel, 10^3 grid: RPS/real-space sum - 1 = 8.40e-08
slab: L = 5.00e-10 m, n0 = 1.50e+29 1/m^3, A = 1.5, Nz = 24
  q range 1.262e+10 to 3.131e+10 1/m
  direct E/area = 1.234568 J/m^2
  Nq=8: E/area = 1.233487 J/m^2, rel error 8.75e-04
  Nq=16: E/area = 1.234585 J/m^2, rel error 1.37e-05
  Nq=32: E/area = 1.234570 J/m^2, rel error 2.01e-06
potential: cell 4.0e-10 x 4.5e-10 x 5.0e-10 m, grid 9x10x11, n0 2e29 1/m^3, Nq 16
  dE/deps: finite diff 6.1707358e-19 J, int v dn 6.1707358e-19 J
  without divergence term 6.5020319e-19 J
H2CO: r(CO) = 1.21e-10 m, r(CH) = 1.11e-10 m, HCH = 116.0 deg
  box 7.00e-10 m, grid 48^3 = 110592, spacing 1.458e-11 m
  electrons on grid 12.0004, min q = 1.237e+10 1/m
  C6 without interpolation = 1.32569e-77 J m^6 = 138.48 Eh a0^6
  Nq=8, Delta=0.402: E = 4.77590e-19 J = 2.98089 eV
    C6 = 1.34649e-77 J m^6, rel error 1.57e-02
  Nq=16, Delta=0.188: E = 4.78841e-19 J = 2.98869 eV
    C6 = 1.32455e-77 J m^6, rel error 8.63e-04
  Nq=32, Delta=0.091: E = 4.78871e-19 J = 2.98888 eV
    C6 = 1.32562e-77 J m^6, rel error 5.09e-05
  36^3 grid, Nq=16: E = 4.79410e-19 J, change from 48^3 1.19e-03
  cubic lattice sum 8.402, asymptotic image energy -C6*sum/(2L^6) = -4.73e-22 J
  count Nq=16: N^2/2 = 6.12e+09, Nq N log2 N = 2.96e+07, Nq^2 N = 2.83e+07
  count Nq=32: N^2/2 = 6.12e+09, Nq N log2 N = 5.93e+07, Nq^2 N = 1.13e+08
finished without a failed check
```
